Electronic permittivity from a plasma energy and an average optical gap

**Question**

I am working on hafnia memory capacitors and have been given this exercise: "Using the single-oscillator Penn model, determine the electronic permittivity of an oxide with a plasma energy of 16 eV and an average optical gap of 8 eV."

I know that the ratio of the two energies enters squared, which gives 4, but I can't say whether that is the permittivity or something else. I also don't understand the inputs. Hafnia starts to absorb at roughly 5.5 eV, so why is the gap 8 eV? Which electrons does the plasma energy count? Should I add a Lorentz local-field correction? And why do capacitor people quote a permittivity of roughly 30?

**Answer**

Your 4 is the electronic susceptibility term. The permittivity also contains the vacuum contribution, 1. A derivation shows where that 1 enters, and it also settles what the two energies mean.

I use atomic units in the algebra (ħ = m = e = 1, electron charge −1) and Gaussian electrostatics. The nuclei are held fixed, the medium is isotropic, and the response is linear in the field.

**One electron in a static field**

Let an electron have the Hamiltonian H₀ = p²/2 + V(x), a ground state |0⟩ and excited states |j⟩ at energies w_j above it. A field F along x pushes the negative charge towards −x, so the energy added to H₀ is +F x. To first order in F the state becomes

|ψ⟩ = |0⟩ − F Σ_j |j⟩ x_j0 / w_j,  with x_j0 = ⟨j|x|0⟩.

The mean position then shifts by

δ⟨x⟩ = −2F Σ_j |x_j0|² / w_j.

The factor 2 comes from the two cross terms between |0⟩ and its correction. The induced dipole is −δ⟨x⟩, so the polarizability, dipole divided by field, is

α = 2 Σ_j |x_j0|² / w_j.

Define the oscillator strengths f_j = 2 w_j |x_j0|². Substituting |x_j0|² = f_j/(2w_j) gives

α = Σ_j f_j / w_j².

The strengths have a fixed sum. Since V(x) commutes with x, and [x, p] = i,

[x, H₀] = [x, p²/2] = i p,
[x, [x, H₀]] = i [x, p] = −1.

Now expand the same double commutator in the ground state, whose energy is E₀:

⟨0| x²H₀ − 2xH₀x + H₀x² |0⟩ = 2E₀⟨x²⟩ − 2⟨xH₀x⟩.

Inserting the complete set of states in both terms turns the right side into −2 Σ_j w_j |x_j0|², which is −Σ_j f_j. Equating the two results gives

Σ_j f_j = 1.

The f_j are therefore weights, and an average gap can be defined by

1/E_g² = Σ_j f_j / w_j²,  so that α = 1/E_g².

This is the sense in which many transitions are replaced by one oscillator. E_g is an inverse-square mean over all the strength, so it lies above the lowest transition energy whenever some strength sits higher up. That is why an average gap exceeds the 5.5 eV at which absorption begins. How far it exceeds it depends on which electrons are included in the average, a point taken up below.

As a test of these relations, I diagonalized a well with V = ½w₀²x² + 0.01x³ + 0.01x⁴ in atomic units, where w₀ corresponds to 8 eV. The strengths sum to 1.00000000. The oscillator sum gives α = 4.968035 atomic units, and the dipole induced by a small field gives the same value to the digits shown.

**From one electron to the solid**

Let n be the density of electrons assigned to the oscillator, and let F now be the macroscopic field inside the solid. The model takes each electron to respond to F with α = 1/E_g², so the polarization is

P = nα F = n F / E_g².

The displacement field is D = F + 4πP, and the permittivity is ε = D/F. Hence

ε = 1 + 4πn / E_g².

The 1 comes from the term F in D, which is present even with no electrons.

The combination 4πn is the squared plasma energy. Displace a free electron gas in a slab by x along the normal. Its polarization is P = −n x. With no external charge D = 0, so F = −4πP = 4πn x. The force on an electron is −F = −4πn x, so the gas oscillates with

W_p² = 4πn.

Therefore

ε = 1 + (W_p / E_g)².

Both energies are in the same unit, so no conversion is needed:

W_p / E_g = 16 eV / 8 eV = 2,
ε − 1 = 2² = 4,
**ε = 1 + 4 = 5.**

Physically, if D is held fixed, the internal field falls to F = D/5. The polarization supplies 4πP = 4F = 0.8 D, which opposes the applied field and leaves D − 0.8 D = 0.2 D.

Two limits make sense of the formula. For E_g much larger than W_p the electrons are too stiffly bound to move, and ε approaches 1. As E_g goes to zero at fixed n, ε grows without bound. The electrons are then no longer bound, and a static linear insulator is the wrong description.

Penn's fuller treatment has an additional factor multiplying (W_p/E_g)², which depends on the band structure. Here it is one, because E_g has been defined as the inverse-square mean of the strength that n counts. If your gap were defined in another way, for instance as the gap of Penn's model band structure, that factor would have to be restored, and it is not negligible. Penn's expression for it is 1 − y + y²/3 with y = E_g/(4E_F). The density that belongs to 16 eV has a free-electron Fermi energy E_F = ½(3π²n)^(2/3) of 11.9 eV, so y = 0.168, the factor is 0.84 and ε is about 4.4.

**Which electrons are counted?**

A plasma energy of 16 eV corresponds to n = 0.1857 electrons per cubic angstrom. With a rough hafnia volume of 34 cubic angstrom per HfO₂, this is

0.1857 × 34 = 6.31 electrons per HfO₂.

The usual count gives 16 valence electrons per HfO₂: four from hafnium and six from each oxygen. It includes the oxygen 2s electrons and leaves out the hafnium 4f shell, which lies at a similar depth, so it is a convention. Counting all 16 would give a plasma energy of 25.47 eV, and ε = 5 would then need an average gap of 25.47/2 = 12.7 eV, not 8 eV. So for hafnia 16 eV would be an effective value, not the full valence plasma energy. It could stand for the lower-lying transitions alone, or come from a fit to the whole electronic response. The sum rule fixes the strength of all electrons together; it doesn't fix how much belongs to a chosen group of transitions.

The two inputs must therefore be chosen as a pair. If 8 eV describes only the lower group, the remaining strength adds to ε. Placing it at a trial energy of 25 eV adds

(25.47² − 16²) / 25² ≈ 0.63.

If the pair was instead fitted to reproduce the whole electronic permittivity, this contribution is already included and must not be added again.

**Should you add a Lorentz correction?**

Not if 8 eV describes the response of the solid to the macroscopic field, as assumed above. To see what would happen otherwise, suppose each electron has a bare energy W₀ and sits on a site of cubic symmetry. Cut a small sphere around the site. The charge on its surface produces the field

P ∫ cos²θ dΩ = 4πP/3,

and the dipoles inside the sphere cancel at its centre by symmetry. The electron then feels F + 4πP/3, so

W₀² P = n (F + 4πP/3).

Moving the P term to the left and using 4πn = W_p²,

(W₀² − W_p²/3) P = n F.

Comparison with P = nF/E_g² gives

E_g² = W₀² − W_p²/3.

The local field lowers the oscillator energy. For E_g = 8 eV the bare energy is

W₀ = √(64 + 256/3) eV = 12.22 eV.

If you took 8 eV as the bare energy and then added the Lorentz field, the squared energy would be 64 − 85.33 = −21.33 eV². A negative square means that at zero macroscopic field, as between shorted electrodes, the unpolarized state is unstable in this harmonic model, so that reading of the data can't describe an ordinary insulator.

**How firm is the 5?**

The result depends only on the ratio of the two energies, so a small relative error in either one matters equally. With W_p held at 16 eV, a gap of 7.5 eV gives ε = 5.55 and a gap of 8.5 eV gives 4.54. An uncertainty of half an electronvolt in the gap thus moves the result by about 0.5. The same uncertainty in the plasma energy, with the gap held at 8 eV, moves it by about 0.25.

The kind of average matters too, by an amount that depends on how the strength is spread. Suppose 8 eV were the arithmetic mean of strength spread uniformly from a = 5.5 eV to b = 10.5 eV. Then the average of 1/E² is

[1/(b − a)] ∫ dE/E² = [1/(b − a)] (1/a − 1/b) = 1/(ab),

with the integral running from a to b. This gives

ε = 1 + 256/(5.5 × 10.5) = 5.43.

The low-energy part gains more weight in 1/E² than the high-energy part loses.

An optical measurement isn't static either. For a field F cos(wt), with photon energy w below the gap, the single oscillator obeys

x″ = −E_g² x − F cos(wt).

Trying x = X cos(wt) gives −w²X = −E_g²X − F, hence X = −F/(E_g² − w²). With P = −n x,

ε(w) = 1 + W_p² / (E_g² − w²).

At w = 2 eV this is 1 + 256/60 = 5.27, about 5% above the static value. The formula omits damping, so it fails near w = E_g. With a spread of transitions it falls short well before the absorption edge: for the uniform spread above, a single oscillator matched to the same static value is about 7% low at 4 eV and 22% low at 5 eV.

The same formula shows that W_p is not the energy of the loss peak. That peak lies where ε(w) = 0, at w² = E_g² + W_p², which is 17.9 eV here. If your 16 eV were read from an energy-loss peak, then W_p² = 256 − 64 = 192 eV² and ε = 1 + 192/64 = 4. The answer 5 takes 16 eV as the free-electron value √(4πn), which is how the Penn formula uses it.

**What this means for a hafnia capacitor**

The 16 eV and 8 eV are round model parameters, not computed properties of hafnia. The refractive index of hafnia films is roughly 2, and its square is the optical permittivity, so a value of 5 has the right size but is somewhat high. A single number also ignores the anisotropy of the crystal.

In a real capacitor the nuclei are not fixed. At the low frequencies of capacitance measurements the ions move too, and this takes the permittivity from 5 in the model to the rough value of 30 that you mention. The electronic and vacuum parts together are then 5/30, or about 17%, of the total with the model value, and about 13% with an optical permittivity of 4. For a 10 nm film, the capacitance per area C/A = ε₀ε/t (SI, with thickness t) is

0.443 µF/cm² with ε = 5,
2.66 µF/cm² with ε = 30.

The first value belongs to the fast electronic response; for real hafnia the square of the measured refractive index, roughly 4, is the better number. The second belongs to the small-signal capacitance. In a ferroelectric film it varies with phase, bias and cycling, so a value measured on your own film is preferable. Neither describes ferroelectric switching, which is not a linear response.

At a rough operating field of 2 MV/cm, the electronic polarization is ε₀(ε − 1)F = 0.71 µC/cm², small beside the remanent polarization of ferroelectric hafnia, which is roughly 20 µC/cm². The output also lists a relative nonlinearity of about −4 × 10⁻⁷ for the anharmonic test well at this field. It is the relative change of the polarizability averaged over the two field directions, and in that average any change linear in the field cancels. For a single direction the x³ term leaves such a linear change, so the number doesn't measure the full nonlinearity. The well isn't a model of hafnia's bonds either, so the number is no estimate for hafnia. Leakage and breakdown are separate questions that this bound-electron model can't answer.

The numerical output below lists the values used here.

Calculated quantities

```
Plasma energy: 16.0 eV
Average optical gap: 8.0 eV
Ratio of energies: 2.000
Electronic susceptibility term, eps - 1: 4.000
Electronic permittivity: 5.000
Electron density: 0.1857 per cubic angstrom
Plasma energy recomputed in SI: 16.00000 eV
Slab at fixed D, permittivity: 5.000000
Slab, internal field over D: 0.200000
-- anharmonic test well --
Sum of oscillator strengths: 1.00000000
First transition energy: 12.175 eV
First transition strength: 0.99410
Polarizability, oscillator sum: 4.968035 a.u.
Polarizability, finite field: 4.968035 a.u.
Inverse-square mean energy: 12.2084 eV
Arithmetic mean energy: 12.3553 eV
-- effects left out, rough hafnia regime --
Cell volume per HfO2 (rough): 34.0 cubic angstrom
Electrons per HfO2 in the oscillator: 6.31
Valence electrons per HfO2: 16
Plasma energy of all valence electrons: 25.47 eV
Trial energy of remaining strength: 25.0 eV
Added permittivity from that strength: 0.629
Absorption edge (rough): 5.5 eV
Upper limit of uniform spread: 10.5 eV
Permittivity with uniform spread: 5.433
Photon energy: 2.0 eV
Permittivity at that photon energy: 5.2667
Same from driven motion: 5.2667
Permittivity for a gap of 7.5 eV: 5.551
Permittivity for a gap of 8.5 eV: 4.543
Bare energy with Lorentz field: 12.220 eV
Permittivity from bare energy and local field: 5.000000
Squared energy if 8 eV were bare: -21.33 eV^2
Operating field (rough): 2.0 MV/cm
Relative nonlinearity, test well: -4.10e-07
Electronic polarization at field: 0.708 uC/cm2
Total low-frequency permittivity (rough): 30
Electronic plus vacuum share: 0.167
Film thickness: 10 nm
Capacitance, electronic permittivity only: 0.443 uF/cm2
Capacitance, total permittivity: 2.656 uF/cm2
```
